\section*{Carbon-Silicon Cross-Diffusivity in Austenite from the Carbon Isoactivity Line}

\section{The coefficient that must not be set to zero}

A calculation of carbon redistribution between a silicon steel and a silicon-free steel needs two diffusivities for carbon: $D_{CC}$, which multiplies the carbon gradient, and $D_{CSi}$, which multiplies the silicon gradient. One must decide whether to drop $D_{CSi}$ because silicon hardly moves, to measure it separately, or to obtain it from thermodynamic data. If it is dropped, a couple with uniform carbon content stays uniform. The derivation below shows that, when carbon is driven by its own chemical potential alone, $D_{CSi}/D_{CC}$ is fixed by the slope of a line of constant carbon activity.

\section{Fluxes, frame and assumptions}

Consider single-phase austenite at uniform temperature and pressure. Carbon occupies interstitial sites; iron and silicon share the metal sites. Let $u$ and $s$ be the numbers of carbon and silicon atoms per metal atom. With a constant volume $V_m$ per mole of metal atoms,
\begin{equation}
c_C=\frac{u}{V_m},\qquad c_{Si}=\frac{s}{V_m}. \label{conc}
\end{equation}
Fluxes are measured relative to the metal atoms, so $J_{Fe}+J_{Si}=0$. With metal vacancies in local equilibrium, the dissipation per volume is
\begin{align}
T\sigma&=-J_C\nabla\mu_C-J_{Si}\nabla\mu_{Si}-J_{Fe}\nabla\mu_{Fe}\nonumber\\
&=-J_C\nabla\mu_C-J_{Si}\nabla\phi,\qquad \phi=\mu_{Si}-\mu_{Fe}. \label{diss}
\end{align}
There are thus two independent forces, and the linear carbon law is
\begin{equation}
J_C=-L_{CC}\nabla\mu_C-L_{CSi}\nabla\phi . \label{full}
\end{equation}
The silicon law has coefficients $L_{SiC}=L_{CSi}$ and $L_{SiSi}$. Substituting both laws in (\ref{diss}), with $X=\nabla\mu_C$ and $Y=\nabla\phi$ in one dimension, gives
\begin{equation}
T\sigma=L_{CC}X^2+2L_{CSi}XY+L_{SiSi}Y^2\ge 0 .
\end{equation}
For $L_{CC}>0$, the choice $X=-L_{CSi}Y/L_{CC}$ leaves $(L_{SiSi}-L_{CSi}^2/L_{CC})Y^2\ge0$, hence
\begin{equation}
L_{CSi}^2\le L_{CC}L_{SiSi}. \label{bound}
\end{equation}
Strictly immobile silicon has $L_{SiSi}=0$, and (\ref{bound}) then forces $L_{CSi}=0$. For silicon that is merely slow, neglecting $L_{CSi}$ is an approximation; the last section gives a conditional upper limit on its effect at one composition. In either case we use
\begin{equation}
J_C=-L_{CC}\nabla\mu_C . \label{own}
\end{equation}

\section{The ratio and the isoactivity slope}

At fixed temperature and pressure $\mu_C$ is a function of $c_C$ and $c_{Si}$. The chain rule turns (\ref{own}) into
\begin{equation}
J_C=-L_{CC}\frac{\partial\mu_C}{\partial c_C}\nabla c_C
-L_{CC}\frac{\partial\mu_C}{\partial c_{Si}}\nabla c_{Si}. \label{chain}
\end{equation}
Comparison with the definition $J_C=-D_{CC}\nabla c_C-D_{CSi}\nabla c_{Si}$ gives
\begin{equation}
D_{CC}=L_{CC}\frac{\partial\mu_C}{\partial c_C},\qquad
D_{CSi}=L_{CC}\frac{\partial\mu_C}{\partial c_{Si}}. \label{Ds}
\end{equation}
A diagonal mobility therefore still produces an off-diagonal diffusivity, because silicon changes the carbon potential.

Since $\mu_C=\mu_C^\circ+RT\ln a_C$, constant activity means constant $\mu_C$. Along such a line
\begin{equation}
0=d\mu_C=\frac{\partial\mu_C}{\partial c_C}dc_C+\frac{\partial\mu_C}{\partial c_{Si}}dc_{Si}. \label{iso}
\end{equation}
Thermodynamic stability within the phase makes $\partial\mu_C/\partial c_C$ positive, so we may divide by it:
\begin{equation}
m\equiv\left(\frac{dc_C}{dc_{Si}}\right)_{a_C}
=-\frac{\partial\mu_C/\partial c_{Si}}{\partial\mu_C/\partial c_C}. \label{slope}
\end{equation}
Dividing the two parts of (\ref{Ds}) cancels $L_{CC}$, and (\ref{slope}) gives
\begin{equation}
\boxed{\frac{D_{CSi}}{D_{CC}}=-\left(\frac{dc_C}{dc_{Si}}\right)_{a_C}}. \label{result}
\end{equation}
The relation is local: both sides belong to the same composition. The mobility may depend on composition in any way, since its value at that point cancels.

By (\ref{conc}), the slope in $(u,s)$ equals that in $(c_C,c_{Si})$. Other pairs of variables, such as weight per cent, can be used in (\ref{chain}) and (\ref{iso}) with the same algebra, but the diffusivity ratio and the slope then both take new values. A slope read from a weight-per-cent diagram must not be combined with gradients per metal atom.

\section{When carbon moves uphill}

In one dimension, with a prime for $d/dx$, (\ref{result}) gives
\begin{equation}
J_C=-D_{CC}\left(c_C'-m\,c_{Si}'\right). \label{flux}
\end{equation}
The flux vanishes when $c_C'=m c_{Si}'$, that is, when the local composition path is tangent to the isoactivity line. Carbon moves up its own gradient when $J_Cc_C'>0$, or
\begin{equation}
c_C'\left(c_C'-m c_{Si}'\right)<0 .
\end{equation}
This requires $c_C'$ to lie strictly between $0$ and $m c_{Si}'$. The motion is still down the carbon potential, so dissipation remains positive.

Silicon raises the activity of carbon in austenite, which makes $m$ negative. If carbon is uniform, $J_C=D_{CC}m c_{Si}'$ has the sign opposite to $c_{Si}'$, and carbon leaves the silicon-rich side. A solute that lowers the carbon activity has $m>0$ and attracts carbon.

\section{An explicit activity and jump model}

Austenite has one octahedral interstitial site per metal atom. Take a Gibbs energy $G=n\,g(u,s)$ for $n=n_{Si}+n_{Fe}$ moles of metal, with
\begin{align}
\frac{g}{RT}={}&u\ln u+(1-u)\ln(1-u)+s\ln s+(1-s)\ln(1-s)\nonumber\\
&+\tfrac12e_{CC}u^2+e_{CSi}us+\text{terms linear in }u,s. \label{gibbs}
\end{align}
This is random mixing with pair-like interactions; a silicon-silicon interaction is omitted. Adding carbon at fixed $n$ changes $u=n_C/n$, so $\mu_C=n\,g_u/n=g_u$, where subscripts on $g$ denote derivatives. The derivative of the carbon mixing terms is $\ln u+1-\ln(1-u)-1$. Therefore
\begin{equation}
\frac{\mu_C}{RT}=\text{const}+\ln\frac{u}{1-u}+e_{CC}u+e_{CSi}s . \label{activity}
\end{equation}
Its derivatives are $1/[u(1-u)]+e_{CC}$ with respect to $u$ and $e_{CSi}$ with respect to $s$. Insertion in (\ref{slope}), and multiplication of numerator and denominator by $u(1-u)$, gives
\begin{equation}
\frac{D_{CSi}}{D_{CC}}=-m=
\frac{e_{CSi}u(1-u)}{1+e_{CC}u(1-u)} . \label{model}
\end{equation}
For dilute carbon this tends to $e_{CSi}u$: the cross-diffusivity vanishes with the carbon content, because there is then no carbon for silicon to push.

The separate diffusivities follow from jumps between neighbouring lattice planes 1 and 2, a distance $\lambda$ apart. Let $\psi=e_{CC}u+e_{CSi}s$. The net number of jumps per metal atom and time is taken as
\begin{equation}
r=\Gamma\left[u_1(1-u_2)e^{(\psi_1-\psi_2)/2}
-u_2(1-u_1)e^{-(\psi_1-\psi_2)/2}\right]. \label{jump}
\end{equation}
The ratio of the first term to the second is $a_1/a_2$, by (\ref{activity}), so jumps balance at equal activity. For small differences $\delta u=u_2-u_1$ and $\delta s=s_2-s_1$, use
\begin{align}
u_1(1-u_2)-u_2(1-u_1)&=u_1-u_2=-\delta u,\\
\psi_1-\psi_2&=-e_{CC}\delta u-e_{CSi}\delta s.
\end{align}
Each exponential contributes half of $u(1-u)(\psi_1-\psi_2)$ at first order. Hence
\begin{equation}
r=-\Gamma\{[1+e_{CC}u(1-u)]\delta u+e_{CSi}u(1-u)\delta s\}.
\end{equation}
A plane holds $\lambda/V_m$ moles of metal per area, so $J_C=r\lambda/V_m$. With $\delta u=\lambda u'$, $\delta s=\lambda s'$ and $D^*=\Gamma\lambda^2$,
\begin{align}
D_{CC}&=D^*[1+e_{CC}u(1-u)],\label{DCC}\\
D_{CSi}&=D^*e_{CSi}u(1-u). \label{DCS}
\end{align}

\section{A couple with equal carbon on both sides}

Let $s=s_L$ for $x<0$ and $s=0$ for $x>0$, with $u=u_0$ everywhere at the start. Silicon is frozen. A jump in $\mu_C$ at the joint would demand an infinite flux, so the activity is continuous there, while $u$ jumps from $u_L$ to $u_R$. On each side $s'=0$. Treating $D_{CC}=D$ as one constant, we have $u_t=Du_{xx}$.

Try $u-u_0\propto f(\eta)$ with $\eta=|x|/(2\sqrt{Dt})$. Then $u_t\propto-\eta f'/(2t)$ and $Du_{xx}\propto f''/(4t)$, which requires $f''=-2\eta f'$. The function $\operatorname{erfc}\eta$, with derivative $-(2/\sqrt\pi)e^{-\eta^2}$, satisfies this equation and vanishes far away. Thus
\begin{equation}
u=u_0+(u_{R,L}-u_0)\operatorname{erfc}\frac{|x|}{2\sqrt{Dt}}, \label{erfc}
\end{equation}
with $R$ for $x>0$ and $L$ for $x<0$. The flux $j=V_mJ_C=-Du'$ at the joint is
\begin{equation}
j(0^+)=(u_R-u_0)\sqrt{\frac{D}{\pi t}},\qquad
j(0^-)=(u_0-u_L)\sqrt{\frac{D}{\pi t}}. \label{joint}
\end{equation}
Continuity of flux gives $u_R=u_0+\Delta$ and $u_L=u_0-\Delta$. Equal activity, from (\ref{activity}), then fixes $\Delta$:
\begin{equation}
\ln\frac{(u_0+\Delta)(1-u_0+\Delta)}{(1-u_0-\Delta)(u_0-\Delta)}
+2e_{CC}\Delta=e_{CSi}s_L . \label{Delta}
\end{equation}
For small $\Delta$ the left side is $2\Delta\{1/[u_0(1-u_0)]+e_{CC}\}$, so (\ref{model}) yields
\begin{equation}
\Delta\simeq\frac{s_L}{2}\,\frac{D_{CSi}}{D_{CC}}. \label{small}
\end{equation}
Integrating (\ref{joint}) over time gives the carbon transferred per area, multiplied by $V_m$:
\begin{equation}
Q=\int_0^t\Delta\sqrt{\frac{D}{\pi t'}}\,dt'=2\Delta\sqrt{\frac{Dt}{\pi}} . \label{Q}
\end{equation}

A second case is a closed couple with halves of equal length $\ell$, at times $\ell^2/D_{CC}\ll t\ll\ell^2/D_{Si}$. Carbon has equalized its activity throughout, but silicon has not spread. Each half is uniform, and conservation gives $u_L+u_R=2u_0$ without assuming equal diffusivities. Equation (\ref{Delta}) applies again. At much longer times silicon becomes uniform; equal activity then requires uniform carbon, and the transferred carbon returns.

\section{Worked example at 1050 $^\circ$C}

Take $u_0=0.02$, $s_L=0.04$, $e_{CC}=7$, $e_{CSi}=10$, $D^*=3\times10^{-7}$ cm$^2$/s and a time of 10 days. The left steel contains 0.437 wt\% C and 2.04 wt\% Si, the right one 0.428 wt\% C and no silicon.

With $u_0(1-u_0)=0.0196$, equations (\ref{DCC}) and (\ref{DCS}) give
\begin{align}
D_{CC}&=3\times10^{-7}(1+7\times0.0196)=3.41\times10^{-7}\ \text{cm}^2/\text{s},\\
D_{CSi}&=3\times10^{-7}\times10\times0.0196=5.88\times10^{-8}\ \text{cm}^2/\text{s}.
\end{align}
Their ratio is 0.172. In a test at $s=0.02$, the two diffusivities were measured from (\ref{jump}) by imposing one small composition difference at a time, and the isoactivity line was traced by root search. The ratio was 0.17235 and the slope $-0.17235$. Multiplying $\Gamma$ by $e^{-15s}$ lowered $D_{CC}$ to $2.53\times10^{-7}$ cm$^2$/s but left the ratio equal to minus the slope. In weight-per-cent variables the ratio is 0.0684 and the slope $-0.0684$.

The small-step estimate (\ref{small}) is $\Delta\simeq0.02\times0.172=0.0034$. The full condition (\ref{Delta}) gives $u_L=0.0166$ and $u_R=0.0234$, or 0.363 and 0.501 wt\% C. With $\sqrt{D_{CC}t}=5.43$ mm, (\ref{Q}) gives
\begin{equation}
Q=2\times0.00342\times5430\ \mu\text{m}/\sqrt\pi=20.9\ \mu\text{m}.
\end{equation}
The result was computed before the factors shown were rounded. It is the thickness of a layer with one carbon atom per metal atom that would hold the transferred carbon.

These predictions were tested against a numerical solution with composition-dependent $D_{CC}$ and 4 cm of steel on each side. Silicon was allowed to spread as $s=(s_L/2)\operatorname{erfc}[x/(2\sqrt{D_{Si}t})]$, with $D_{Si}=2\times10^{-11}$ cm$^2$/s. The lowest carbon content on the left was 0.01664, the highest on the right 0.02333, and the transfer 20.8 $\mu$m. The differences from the simple solution are below 1\% of each value, but the shifts from $u_0$ fall short of $\Delta$ by 1.6\% on the left and 2.7\% on the right. Most of this comes from the finite silicon zone: with a sharp step and unequal $D_{CC}$ the values are 0.01656, 0.02339 and 20.9 $\mu$m. The agreement needs nearly equal diffusivities on the two sides. With $\Gamma$ multiplied by $e^{-15s}$ the values become 0.0162, 0.0228 and 17.3 $\mu$m, and the symmetric form $u_0\pm\Delta$ fails.

\section{The diffusion path across the silicon zone}

In the $(s,u)$ plane, the path starts at $s=0.04$, $u=0.02$ and descends at constant $s$ to about $u_L$. It crosses the narrow silicon zone to about $u_R$ at $s=0$, then returns to $u=0.02$. Within the zone, dividing (\ref{flux}) by $-D_{CC}s'/V_m$ and rearranging gives
\begin{equation}
\frac{du}{ds}=m-\frac{j}{D_{CC}s'} . \label{path}
\end{equation}
The last term measures the departure from the isoactivity line. At the joint $s'=-s_L/(2\sqrt{\pi D_{Si}t})$, and $j\simeq\Delta\sqrt{D_{CC}/(\pi t)}$. Hence
\begin{equation}
-\frac{j}{D_{CC}s'}\simeq\frac{2\Delta}{s_L}\sqrt{\frac{D_{Si}}{D_{CC}}}
\simeq|m|\sqrt{\frac{D_{Si}}{D_{CC}}}, \label{depart}
\end{equation}
where the last step uses (\ref{small}). The silicon diffusion length is 41.6 $\mu$m, 0.77\% of the carbon length, so the path should be less steep than the isoactivity line by about 0.8\%. The numerical solution gives a path slope of $-0.1690$ against an isoactivity slope of $-0.1703$ at the same composition, in agreement with (\ref{depart}).

At the joint the carbon gradient is $+0.459$ cm$^{-1}$ and the flux is $j=+1.20\times10^{-9}$ cm/s: carbon moves towards higher carbon content. The carbon-gradient term alone would give about $-3.41\times10^{-7}\times0.459=-1.6\times10^{-7}$ cm/s. The silicon term slightly exceeds it in size, and the net flux is less than 1\% of either.

\section{Relation to real steel}

The parameters are rough typical values for Fe-Si-C austenite, not an assessed data set. In (\ref{model}) the ratio is proportional to $e_{CSi}$, so a 10\% error in that parameter makes a 10\% error in the ratio. Austenite is assumed stable at all compositions on the path; phase stability was not calculated. Ferrite, carbides or graphite would require phase fractions and interface conditions as well as (\ref{own}).

Real silicon is slow rather than immobile, so $L_{CSi}$ need not vanish. Repeating the chain rule with (\ref{full}), and using $\phi=g_s$ from (\ref{gibbs}), gives
\begin{equation}
\frac{D_{CSi}}{D_{CC}}=
\frac{L_{CC}g_{us}+L_{CSi}g_{ss}}{L_{CC}g_{uu}+L_{CSi}g_{us}} . \label{cross}
\end{equation}
Here $\phi=g_s$ because exchanging Fe for Si at fixed $n$ and $n_C$ changes $s$ alone. Suppose that $D_{Si}$ was measured at uniform carbon activity. The silicon flux is then $-L_{SiSi}\nabla\phi$, and at $u=s=0.02$ the value $L_{SiSi}=D_{Si}/(g_{ss}-g_{us}^2/g_{uu})$ exceeds the estimate $D_{Si}/g_{ss}$ by 3.5\%. With it, (\ref{bound}) limits the change of the ratio to about 4\% of its value. A $D_{Si}$ measured at uniform carbon content would also contain $L_{CSi}g_{us}$, and this limit would not follow from it. Nor does it follow from the rate at which silicon spreads in a couple, which is how $D_{Si}$ entered the numerical solution. There carbon relaxes to nearly zero flux, so $\nabla\mu_C\simeq-(L_{CSi}/L_{CC})\nabla\phi$ and the silicon flux is $-(L_{SiSi}-L_{CSi}^2/L_{CC})\nabla\phi$. A given spreading rate then permits a larger $L_{CSi}$: with $L_{CSi}^2=k^2L_{CC}L_{SiSi}$, the ratio changes by 8.5\% for $|k|=0.9$ and by 29\% for $|k|=0.99$. Where it applies, the 4\% figure is a bound, not an estimate of the actual coupling. It weakens at the dilute edge of the silicon zone: there $L_{SiSi}\propto s$ allows $L_{CSi}\propto\sqrt s$, while $g_{ss}\propto1/s$.

Two further effects can be sized with rough inputs. A mean-stress difference of 20 MPa, assumed to remain after creep, acting on a carbon molar volume of 4.5 cm$^3$/mol, shifts $\ln a_C$ by $90/11001=0.008$, which is 2\% of the initial step $e_{CSi}s_L=0.4$. With 7.3 cm$^3$ per mole of metal, the carbon difference across the joint changes $V_m$ by about 0.4\%. The stress correction is small only if creep relaxes most of the misfit. A volume difference of 0.4\% is a linear misfit of 0.14\%. Held elastically in flat layers that cannot bend, with a Young's modulus of about 100 GPa and a Poisson ratio of 0.3, it would give an in-plane stress step of about 200 MPa and a mean-stress step of about 130 MPa. The shift of $\ln a_C$ would then be about 0.055, or 14\% of the initial step, which is no longer negligible beside a 10\% error in $e_{CSi}$. This figure uses the unstressed $\Delta$. Since the stress is proportional to the carbon difference, it acts like an increase of $e_{CC}$ by about 8 in (\ref{Delta}); the consistent shift is 0.048 and $\Delta$ falls by 12\%. Creep was not calculated here. The full set of values is in the numerical output.

\section*{Computed values}
\begin{verbatim}
Temperature: 1050 C; RT = 11.001 kJ/mol; time 10 days
Interaction parameters e_CC, e_CSi: 7.0, 10.0
Inputs D_star, D_Si: 3.00e-07, 2.00e-11 cm2/s
Initial C per metal atom, both sides: 0.0200
Si per metal atom, left / middle / right: 0.040 / 0.020 / 0
Initial left steel: 0.437 wt% C, 2.043 wt% Si
Initial right steel: 0.428 wt% C, 0 wt% Si
Reference point for the next lines: u = 0.02, s = 0.02
u(1-u): 0.0196
D_CC from jumps: 3.4116e-07 cm2/s
D_CSi from jumps: 5.8800e-08 cm2/s
Ratio D_CSi/D_CC from jumps: 0.17235
Traced isoactivity slope du/ds: -0.17235
Reference point in wt%: 0.4326 C, 1.0115 Si
Ratio D_CSi/D_CC in wt% variables: 0.06838
Traced isoactivity slope in wt% variables: -0.06838
D_CC with Si-dependent barrier (factor exp(-15 s)): 2.5274e-07 cm2/s
Initial step of ln a at joint: 0.400
Predicted interface C per metal atom, left: 0.01658
Predicted interface C per metal atom, right: 0.02342
Same in wt% C, left / right: 0.363 / 0.501
Computed minimum left / maximum right of u: 0.01664 / 0.02333
Predicted transfer (u times length): 20.94 um
Computed transfer (u times length): 20.76 um
Diffusion length sqrt(Dt), carbon: 5.43 mm
Diffusion length sqrt(Dt), silicon: 41.6 um
Carbon flux at joint / metal density: 1.201e-09 cm/s (to the right)
Carbon gradient du/dx at joint: 0.4588 1/cm (rises to right)
C per metal atom at joint: 0.01973
Computed path slope du/ds at joint: -0.16904
Isoactivity slope at same composition: -0.17034
Remaining ln a difference across Si zone: 0.00698
Neglected: largest change of ratio by L_CSi, mid-zone: 4.03 %
Neglected: Si/C diffusion length ratio: 0.77 %
Rough inputs: stress 20 MPa, V_C 4.5, V_metal 7.3 cm3/mol
Neglected: stress shift of ln a: 0.0082 (2.0 % of initial step)
Neglected: volume difference from C across joint: 0.42 %
D_CC at interface, left / right: 3.342e-07 / 3.480e-07 cm2/s
\end{verbatim}
